**Fowler's square law and the barrier from a root plot**

Near threshold, the fraction of a zero-temperature Fermi sea able to enter the oxide is $f=(3/16)(m_{ox}/m)[(h\nu-\Phi)/E_F]^2$, so a line through $\sqrt f$ against photon energy $h\nu$ meets zero at the barrier $\Phi$. Here $E_F$ is the Fermi energy from the band bottom, and $m$ and $m_{ox}$ are the electron masses in metal and oxide. The program asserts the equal-mass count against an integral over spherical shells, the unequal-mass count against direct counting on an energy grid, and the leading law with its first correction. It also asserts the thermal term, the image-force barrier top, the square law for random directions and the 5/2 power for an abrupt step. Its wave solver is compared with the flat-step formula and with Airy functions for a linear barrier. For the HfO₂ example at 1 MV/cm, the ideal plot gives 2.313 eV for a true barrier top of 2.310 eV. With temperature, reflection and tunnelling included, the fit gives 2.347 eV, and extrapolation from three fields gives 2.60 eV for an input zero-field barrier of 2.50 eV.

## Program and output

```python
# Fowler's square law for internal photoemission, metal into oxide.
# Result under test, for 0 < delta << E_F at zero temperature:
#   f = (3/16) (m_ox/m) (delta/E_F)^2,   delta = h nu - Phi,
# f: fraction of the Fermi sea able to cross; Phi: Fermi level to barrier top;
# E_F: Fermi energy from the band bottom; m, m_ox: metal and oxide masses.
# The zero of a line through sqrt(f) against h nu then gives Phi.
# Energies are in eV, lengths in nm, fields in V/nm unless labelled.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import airy

fermi = 10.0
barrier_zero_field = 2.5
oxide_mass = 0.2
mass_ratio = 1 / oxide_mass
permittivity = 4.0
thickness = 10.0
field = 0.1
temperature = 300.0
oxide_gap = 5.7
breakdown_field = 0.4
photon = np.linspace(2.6, 3.1, 6)
thermal = const.k * temperature / const.e
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
image = const.e / (16 * np.pi * const.epsilon_0 * permittivity) * 1e9


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-9, limit=200)[0]


def supply_fraction(delta, ratio):
    """Momentum-space volume able to cross, divided by the Fermi sphere."""
    x = delta / fermi
    return 0.75 * integrate(
        lambda t: np.sqrt(1 - t) - np.sqrt(1 - x + (ratio - 1) * t),
        0, x / ratio)


def square_law(delta, ratio):
    return 3 / 16 / ratio * (delta / fermi)**2


def fitted_barrier(energies, yields):
    slope, offset = np.polyfit(energies, np.sqrt(yields), 1)
    return -offset / slope


def lowering(local_field):
    return 2 * np.sqrt(image * local_field)


def potential(x, local_field):
    return barrier_zero_field - local_field * x - image / x


# Equal masses: integrate over spherical shells, compare with the cap formula.
for delta in (0.1, 0.7, 5.0):
    u = np.sqrt(1 - delta / fermi)
    shells = 1.5 * integrate(lambda p: p**2 * (1 - u / p), u, 1)
    cap = (1 - u)**2 * (2 + u) / 4
    assert abs(shells / cap - 1) < 1e-6
    assert abs(supply_fraction(delta, 1) / shells - 1) < 1e-6
    # Arrival-speed weighting must give an exactly quadratic supply.
    flux = integrate(
        lambda p: p**3 * integrate(lambda c: c, u / p, 1), u, 1)
    assert abs(flux / ((delta / fermi)**2 / 8) - 1) < 1e-6

# Unequal masses: count allowed states directly on an energy grid.
delta_test = 0.5
cells = 2000
width = delta_test / cells
centres = (np.arange(cells) + 0.5) * width
normal = (fermi - delta_test + centres)[:, None]
transverse = centres[None, :]
phi_test = 2.3
hv_test = phi_test + delta_test
occupied = normal + transverse <= fermi
escapes = (normal + transverse + hv_test
           >= fermi + phi_test + mass_ratio * transverse)
weights = width**2 / (2 * np.sqrt(normal * fermi) * fermi)
counted = 0.75 * np.sum((occupied & escapes) * weights)
count_ratio = counted / supply_fraction(delta_test, mass_ratio)
assert abs(count_ratio - 1) < 0.01

# Leading law and its first correction.
for ratio in (1.0, mass_ratio):
    small = 0.02
    relative = supply_fraction(small, ratio) / square_law(small, ratio)
    assert abs(relative - 1) < 0.002
    coefficient = (relative - 1) / (small / fermi)
    assert abs(coefficient - (1 + 1 / ratio) / 6) < 0.005


# Alternative excitation: random direction after absorption.
def random_direction_yield(hv, phi):
    top = fermi + phi

    def emitted(energy):
        final = energy + hv
        sine_squared = (final - top) / (mass_ratio * final)
        return np.sqrt(energy) * (1 - np.sqrt(1 - sine_squared)) / 2

    sources = integrate(np.sqrt, fermi - hv, fermi)
    return integrate(emitted, fermi - (hv - phi), fermi) / sources


small = 0.01
random_small = random_direction_yield(phi_test + small, phi_test)
random_double = random_direction_yield(phi_test + 2 * small, phi_test)
random_exponent = np.log2(random_double / random_small)
assert abs(random_exponent - 2) < 0.02
source_count = integrate(np.sqrt, fermi - phi_test - small, fermi)
random_law = (np.sqrt(fermi) * small**2
              / (8 * mass_ratio * (fermi + phi_test) * source_count))
assert abs(random_small / random_law - 1) < 0.01

# Thermal supply: sum the Fermi function over the states that can cross.
delta_test = 0.3
du, dt = 0.002, 0.0005
u_grid = np.arange(-0.6 + du / 2, delta_test, du)[:, None]
t_grid = np.arange(dt / 2, 0.25, dt)[None, :]
depth = u_grid - (mass_ratio - 1) * t_grid
fermi_factor = 1 / (1 + np.exp((t_grid - depth) / thermal))
thermal_sum = np.sum(fermi_factor) * du * dt
thermal_law = (delta_test**2 / 2 + np.pi**2 * thermal**2 / 6) / mass_ratio
assert abs(thermal_sum / thermal_law - 1) < 1e-3

# Image-force barrier: locate its top numerically.
top_search = minimize_scalar(lambda x: -potential(x, field),
                             bounds=(0.05, 8), method="bounded",
                             options={"xatol": 1e-9})
top_position = np.sqrt(image / field)
barrier = barrier_zero_field - lowering(field)
assert abs(top_search.x - top_position) < 1e-4
assert abs(-top_search.fun - barrier) < 1e-8


# One-dimensional wave transmission, conserving psi and psi'/mass.
def transmission(energy, profile, step, end_field):
    excess = energy - profile[-1]
    k_out = np.sqrt(oxide_mass * excess / kinetic)
    psi = np.ones(len(energy), dtype=complex)
    phi = (1j * k_out - end_field / (4 * excess)) / oxide_mass
    for level in profile[::-1]:
        q = np.sqrt(oxide_mass * (energy - level) / kinetic + 1e-14j)
        cosine, sine = np.cos(q * step), np.sin(q * step)
        psi, phi = (psi * cosine - oxide_mass * phi * sine / q,
                    phi * cosine + q * psi * sine / oxide_mass)
    k_in = np.sqrt((energy + fermi) / kinetic)
    incident = (psi - 1j * phi / k_in) / 2
    return k_out / oxide_mass / (k_in * np.abs(incident)**2)


def step_transmission(excess, phi):
    inner = np.sqrt(fermi + phi + excess)
    outer = np.sqrt(excess / oxide_mass)
    return 4 * inner * outer / (inner + outer)**2


# Wave solver against a flat step and against a linear barrier (Airy).
excesses = np.array([0.05, 0.2, 0.5])
flat = transmission(barrier_zero_field + excesses,
                    np.full(200, barrier_zero_field), 0.01, 0.0)
assert np.allclose(flat, step_transmission(excesses, barrier_zero_field),
                   rtol=1e-6)
step = 0.005
positions = np.arange(step / 2, 20, step)
energies = np.array([2.3, 2.5, 2.8])
numerical = transmission(energies, barrier_zero_field - field * positions,
                         step, field)
scale = (oxide_mass * field / kinetic)**(1 / 3)
ai, aip, bi, bip = airy(scale * (barrier_zero_field - energies) / field)
wave = bi + 1j * ai
derivative = -scale * (bip + 1j * aip) / oxide_mass
k_metal = np.sqrt((energies + fermi) / kinetic)
amplitude = (wave - 1j * derivative / k_metal) / 2
exact = scale / (np.pi * oxide_mass) / (k_metal * np.abs(amplitude)**2)
assert np.allclose(numerical, exact, rtol=5e-3)


# An abrupt step without field must raise the threshold power to 5/2.
def step_yield(delta):
    return delta**2 * integrate(
        lambda w: w * step_transmission(delta * (1 - w), phi_test), 0, 1)


step_exponent = np.log2(step_yield(2e-5) / step_yield(1e-5))
assert abs(step_exponent - 2.5) < 0.01

# Yields with a given transmission; excess is measured from the barrier top.
excess_step = 0.004
excess_grid = -0.7 + excess_step * (np.arange(525) + 0.5)


def barrier_transmission(local_field, step):
    x = np.arange(step / 2, 20, step)
    profile = np.maximum(potential(x, local_field), -fermi)
    top = barrier_zero_field - lowering(local_field)
    return transmission(top + excess_grid, profile, step, local_field)


def yield_with(crossing, top, kt):
    results = []
    for hv in photon:
        u = hv - top - excess_grid
        if kt > 0:
            states = kt * np.logaddexp(0, u / kt)
        else:
            states = np.maximum(u, 0)
        total = np.sum(states * crossing) * excess_step
        results.append(3 / (8 * fermi**2 * mass_ratio) * total)
    return np.array(results)


crossing = barrier_transmission(field, 0.005)
coarse = barrier_transmission(field, 0.01)
grid_error = np.max(np.abs(crossing - coarse))
assert grid_error < 0.02  # the clipped image singularity limits the grid
classical = (excess_grid > 0).astype(float)

fractions = np.array([supply_fraction(hv - barrier, mass_ratio)
                      for hv in photon])
ideal_fit = fitted_barrier(photon, fractions)
assert abs(ideal_fit - barrier) < 0.01
random_yields = np.array([random_direction_yield(hv, barrier)
                          for hv in photon])
random_fit = fitted_barrier(photon, random_yields)
warm_fit = fitted_barrier(photon, yield_with(classical, barrier, thermal))
reflection_fit = fitted_barrier(
    photon, yield_with(crossing * classical, barrier, 0))
quantum_fit = fitted_barrier(photon, yield_with(crossing, barrier, 0))

# Synthetic experiment: fit at each field, then extrapolate in sqrt(field).
fields = np.array([0.1, 0.15, 0.2])
tops = barrier_zero_field - lowering(fields)
apparent = []
for local_field, top in zip(fields, tops):
    local_crossing = (crossing if local_field == field
                      else barrier_transmission(local_field, 0.005))
    full = yield_with(local_crossing, top, thermal)
    apparent.append(fitted_barrier(photon, full))
    if local_field == field:
        root = np.sqrt(full)
        line = np.polyval(np.polyfit(photon, root, 1), photon)
        curvature = np.max(np.abs(root - line)) / root[-1]
field_slope, recovered = np.polyfit(np.sqrt(10 * fields), apparent, 1)

# Second electrode: its image charges and its own emission threshold.
n = np.arange(1, 20001)
extra_images = -image * np.sum(1 / (n * thickness - top_position)
                               + 1 / (n * thickness + top_position)
                               - 2 / (n * thickness))
reverse_threshold = barrier + field * thickness
assert photon[-1] < reverse_threshold
assert photon[-1] < oxide_gap

print(f"Fermi energy: {fermi:.1f} eV")
print(f"Zero-field barrier (input): {barrier_zero_field:.2f} eV")
print(f"Oxide mass / metal mass: {oxide_mass:.2f}")
print(f"Optical relative permittivity: {permittivity:.1f}")
print(f"Oxide thickness: {thickness:.1f} nm")
print(f"Internal field: {10 * field:.1f} MV/cm")
print(f"Temperature: {temperature:.0f} K; kT = {thermal:.5f} eV")
print(f"Barrier-top position: {top_position:.3f} nm")
print(f"Image-force lowering: {lowering(field):.4f} eV")
print(f"Lowered barrier: {barrier:.4f} eV")
print("Ideal yield: photon eV, excess eV, fraction, root, law/fraction")
for hv, value in zip(photon, fractions):
    law = square_law(hv - barrier, mass_ratio)
    print(f"  {hv:.1f}  {hv - barrier:.4f}  {value:.4e}  "
          f"{np.sqrt(value):.5e}  {law / value:.4f}")
ideal_slope = np.polyfit(photon, np.sqrt(fractions), 1)[0]
print(f"Slope of ideal root plot: {ideal_slope:.5e} per eV")
print(f"Barrier from ideal root plot: {ideal_fit:.4f} eV")
print(f"  error of ideal fit: {1000 * (ideal_fit - barrier):+.1f} meV")
print("Fitted minus lowered barrier, by effects included:")
print(f"  temperature: {1000 * (warm_fit - barrier):+.1f} meV")
print(f"  random directions + varying absorber count: {1000 * (random_fit - barrier):+.1f} meV")
print(f"  reflection only: {1000 * (reflection_fit - barrier):+.1f} meV")
print(f"  reflection + tunnelling: {1000 * (quantum_fit - barrier):+.1f} meV")
print("Transmission of the image-rounded barrier (excess eV: value):")
for excess in (-0.2, -0.1, 0.0, 0.2, 0.5, 0.8):
    print(f"  {excess:+.1f}: {np.interp(excess, excess_grid, crossing):.3f}")
print(f"Largest change on halving wave grid: {grid_error:.4f}")
print("Full model: field MV/cm, true top eV, fitted barrier eV")
for local_field, top, value in zip(fields, tops, apparent):
    print(f"  {10 * local_field:.1f}  {top:.4f}  {value:.4f}")
print(f"Largest bend of full root plot: {100 * curvature:.2f} % of top value")
print(f"Fitted field slope: {field_slope:.4f} eV/(MV/cm)^0.5")
print(f"Image-force slope: {-lowering(0.1):.4f} eV/(MV/cm)^0.5")
print(f"Extrapolated zero-field barrier: {recovered:.4f} eV")
print(f"Random-direction threshold exponent: {random_exponent:.3f}")
print(f"Abrupt-step threshold exponent: {step_exponent:.3f}")
print(f"Random-direction yield at 3.1 eV: {random_yields[-1]:.3e} per photon")
print(f"Second-electrode image shift: {1000 * extra_images:.3f} meV")
print(f"Reverse-emission threshold: {reverse_threshold:.3f} eV")
print(f"Rough oxide gap: {oxide_gap:.1f} eV")
print(f"Rough breakdown field: {10 * breakdown_field:.1f} MV/cm")
print(f"Largest field / breakdown field: {fields[-1] / breakdown_field:.2f}")
print("success")
```

Output:

```
Fermi energy: 10.0 eV
Zero-field barrier (input): 2.50 eV
Oxide mass / metal mass: 0.20
Optical relative permittivity: 4.0
Oxide thickness: 10.0 nm
Internal field: 1.0 MV/cm
Temperature: 300 K; kT = 0.02585 eV
Barrier-top position: 0.949 nm
Image-force lowering: 0.1897 eV
Lowered barrier: 2.3103 eV
Ideal yield: photon eV, excess eV, fraction, root, law/fraction
  2.6  0.2897  3.1664e-05  5.62710e-03  0.9942
  2.7  0.3897  5.7411e-05  7.57698e-03  0.9921
  2.8  0.4897  9.0838e-05  9.53090e-03  0.9901
  2.9  0.5897  1.3199e-04  1.14889e-02  0.9881
  3.0  0.6897  1.8093e-04  1.34510e-02  0.9860
  3.1  0.7897  2.3769e-04  1.54173e-02  0.9840
Slope of ideal root plot: 1.95802e-02 per eV
Barrier from ideal root plot: 2.3130 eV
  error of ideal fit: +2.7 meV
Fitted minus lowered barrier, by effects included:
  temperature: -4.8 meV
  random directions + varying absorber count: -56.2 meV
  reflection only: +69.3 meV
  reflection + tunnelling: +41.6 meV
Transmission of the image-rounded barrier (excess eV: value):
  -0.2: 0.004
  -0.1: 0.043
  +0.0: 0.225
  +0.2: 0.651
  +0.5: 0.830
  +0.8: 0.891
Largest change on halving wave grid: 0.0000
Full model: field MV/cm, true top eV, fitted barrier eV
  1.0  2.3103  2.3467
  1.5  2.2676  2.2927
  2.0  2.2317  2.2427
Largest bend of full root plot: 0.70 % of top value
Fitted field slope: -0.2508 eV/(MV/cm)^0.5
Image-force slope: -0.1897 eV/(MV/cm)^0.5
Extrapolated zero-field barrier: 2.5983 eV
Random-direction threshold exponent: 1.993
Abrupt-step threshold exponent: 2.498
Random-direction yield at 3.1 eV: 4.221e-04 per photon
Second-electrode image shift: -0.196 meV
Reverse-emission threshold: 3.310 eV
Rough oxide gap: 5.7 eV
Rough breakdown field: 4.0 MV/cm
Largest field / breakdown field: 0.50
success
```
